# Ising Hyperfine Coupling of a Pure p-Type Heavy Hole, part 1

(Sections cited here and not found follow in the second part.)

## 1. A single circulating p electron

Put one electron in the orbital \((x+iy)R(r)/r\), with spin up, around a nucleus at the origin. The electron circulates about \(z\) with \(L_z=+1\), and its spin has \(S_z=+1/2\). Angular momenta are in units of \(\hbar\) throughout. What magnetic field along \(z\) does the nucleus feel?

There are three possible sources. Each is quoted without the common factor \(-(\mu_0/4\pi)\,2\mu_B\). The factor is negative because the electron's charge is, so a positive number below means a field along \(-z\).

- The circulating charge is a current loop. It contributes \(L_z/r^3\), which averages to \(+\langle r^{-3}\rangle\).
- The spin is a cloud of small magnets. A magnet along \(z\) in the direction \(\mathbf n=\mathbf r/r\) contributes \((3n_z^2-1)S_z/r^3\).
- Spin density on top of the nucleus would give a contact field. The density of a p orbital grows as \(r^2\) from zero, so there is none.

The angular density is proportional to \(1-u^2\), where \(u=n_z=\cos\theta\). Hence

\[
\langle n_z^2\rangle=\frac{\int_{-1}^{1}u^2(1-u^2)\,du}{\int_{-1}^{1}(1-u^2)\,du}
=\frac{2/3-2/5}{2-2/3}=\frac{4/15}{4/3}=\frac15 .
\]

The spin part is therefore \(\tfrac12(3\cdot\tfrac15-1)=-\tfrac15\). It is negative because the density is a ring around the equator, and the field of a magnet at its own equator points against the magnet. The sum is

\[
1-\frac15=\frac45\quad\text{in units of }\langle r^{-3}\rangle .
\]

Reversing both the circulation and the spin reverses the sign. These two states form the heavy-hole pair. The diagonal elements do not yet show that the coupling is Ising-like: for that, the nucleus must also be unable to turn one state into the other. The contact argument also needs care, because the dipole field is singular at the place where the density vanishes.

## 2. States and assumptions

At the top of the valence band of a zinc-blende crystal the Bloch functions are called \(X,Y,Z\). Near a nucleus we take them to be pure p functions,

\[
X_i(\mathbf r)=\sqrt{\frac{3}{4\pi}}\;n_i\,R(r),\qquad i=x,y,z,\qquad \int_0^\infty R^2r^2dr=1 .
\]

Regularity at the origin requires \(R(r)=r\,\chi(r)\) with \(\chi\) finite there. The heavy-hole pair is

\[
|+\rangle=-\frac{X+iY}{\sqrt2}\,|\!\uparrow\rangle,\qquad
|-\rangle=\frac{X-iY}{\sqrt2}\,|\!\downarrow\rangle ,
\]

with total angular momentum \(m_j=+3/2\) and \(-3/2\) about \(z\), the direction singled out by confinement or strain. Confinement selects this pure pair when \(z\) lies along [001] or [111]. Along directions of lower symmetry the anisotropy of the valence band mixes in light holes even at zero in-plane wave vector. In a hard-wall well with the GaAs Luttinger parameters 6.98, 2.06 and 2.93, the transverse coupling is then about 8% of the longitudinal one for [110] and about 3% for [113].

The derivation is non-relativistic, with a point nucleus and spin factor \(g_S=2\). It keeps the density around the nucleus in question and leaves that of other atoms to the second half. "p-type" means real p character. The crystal symmetry of \(X,Y,Z\) alone is a weaker condition, and it does not suffice, as section 14 shows.

## 3. The coupling from the vector potential

The electron has charge \(-e\), mass \(m_0\) and spin moment \(-2\mu_B\mathbf S\). The nucleus has moment \(\boldsymbol\mu=\mu_I\mathbf I/I\), where \(\mathbf I\) is its spin operator and \(I\) its spin quantum number. To control the singularity, smear the nuclear dipole over a length \(\varepsilon\):

\[
\mathbf A=\frac{\mu_0}{4\pi}\,(\boldsymbol\mu\times\mathbf r)\,f(r),\qquad f(r)=(r^2+\varepsilon^2)^{-3/2}.
\]

For \(\varepsilon\to0\) this is the vector potential of a point dipole.

**Orbital part.** The kinetic energy \((\mathbf p+e\mathbf A)^2/2m_0\) has the linear term \((e/2m_0)(\mathbf p\cdot\mathbf A+\mathbf A\cdot\mathbf p)\). The quadratic term is of second order in the nuclear moment and is dropped. The divergence of \(\mathbf A\) vanishes, because \(\boldsymbol\mu\times\mathbf r\) has no divergence and is perpendicular to \(\nabla f\), which is radial. The linear term is then \((e/m_0)\mathbf A\cdot\mathbf p\). With

\[
(\boldsymbol\mu\times\mathbf r)\cdot\mathbf p=\boldsymbol\mu\cdot(\mathbf r\times\mathbf p)=\hbar\,\boldsymbol\mu\cdot\mathbf L,\qquad \frac{e\hbar}{m_0}=2\mu_B,
\]

it becomes \((\mu_0/4\pi)\,2\mu_B\,f\,\boldsymbol\mu\cdot\mathbf L\).

**Spin part.** The energy of the spin moment in the nuclear field is \(+2\mu_B\mathbf S\cdot(\nabla\times\mathbf A)\). For constant \(\boldsymbol\mu\),

\[
\nabla\times(\boldsymbol\mu\times\mathbf r f)=\boldsymbol\mu\,\nabla\cdot(\mathbf r f)-(\boldsymbol\mu\cdot\nabla)(\mathbf r f).
\]

The two pieces are \(\nabla\cdot(\mathbf r f)=3f+rf'\) and \((\boldsymbol\mu\cdot\nabla)(\mathbf r f)=\boldsymbol\mu f+\mathbf n(\boldsymbol\mu\cdot\mathbf n)\,rf'\). Their difference is

\[
\boldsymbol\mu\,(2f+rf')-\mathbf n(\boldsymbol\mu\cdot\mathbf n)\,rf' .
\]

**Sum.** Both parts carry the same prefactor, so

\[
h=C\,\mathbf I\cdot\mathbf N,\qquad C=\frac{\mu_0}{4\pi}\,\frac{2\mu_B\mu_I}{I},
\]

\[
\mathbf N=f\,\mathbf L+(2f+rf')\,\mathbf S-rf'\,\mathbf n(\mathbf n\cdot\mathbf S).
\]

## 4. Separating the contact part

Write \(n_in_j=(n_in_j-\tfrac13\delta_{ij})+\tfrac13\delta_{ij}\). The second piece has no angular dependence and joins the term in \(\mathbf S\). Since \(rf'=-3r^2(r^2+\varepsilon^2)^{-5/2}\), the full isotropic coefficient is

\[
D_\varepsilon=2f+rf'-\tfrac13rf'=2f+\tfrac23rf'
=\frac{2(r^2+\varepsilon^2)-2r^2}{(r^2+\varepsilon^2)^{5/2}}
=\frac{2\varepsilon^2}{(r^2+\varepsilon^2)^{5/2}} .
\]

It is concentrated within a distance of order \(\varepsilon\). Its volume integral follows from \(r=\varepsilon\tan\alpha\):

\[
\int D_\varepsilon\,d^3r=8\pi\varepsilon^2\!\int_0^\infty\!\frac{r^2dr}{(r^2+\varepsilon^2)^{5/2}}
=8\pi\int_0^{\pi/2}\!\sin^2\!\alpha\cos\alpha\,d\alpha=\frac{8\pi}{3}.
\]

So \(D_\varepsilon\to(8\pi/3)\,\delta(\mathbf r)\). This is the contact interaction, obtained here from the field inside the smeared dipole. The traceless remainder has the coefficient \(-rf'\), which tends to \(3/r^3\). In the point limit

\[
\mathbf N=\frac{\mathbf L}{r^3}+\frac{3\mathbf n(\mathbf n\cdot\mathbf S)-\mathbf S}{r^3}+\frac{8\pi}{3}\,\delta(\mathbf r)\,\mathbf S .
\]

## 5. The contact part vanishes for p functions

For an s function \(\psi\) the contact factor is \((8\pi/3)|\psi(0)|^2\). In the hydrogen 1s state, with \(|\psi(0)|^2=1/(\pi a_0^3)\), this is \(8/3=2.6667\,a_0^{-3}\). A direct integration with \(\varepsilon=10^{-4}a_0\) gives \(2.6656\,a_0^{-3}\).

For p functions, \(D_\varepsilon\) is spherical, so it connects \(X_i\) only with itself. The factor is

\[
\int_0^\infty R^2r^2D_\varepsilon\,dr=\int_0^\infty \frac{2\varepsilon^2r^4\chi^2}{(r^2+\varepsilon^2)^{5/2}}\,dr .
\]

The denominator is at least \(r^4\varepsilon\), because \((r^2+\varepsilon^2)^2\ge r^4\) and \((r^2+\varepsilon^2)^{1/2}\ge\varepsilon\). Therefore

\[
0\le\int_0^\infty R^2r^2D_\varepsilon\,dr\le2\varepsilon\int_0^\infty\chi^2dr\;\longrightarrow\;0 .
\]

The last integral is finite, since \(\chi\) is finite at the origin and decays far away. This covers every matrix element within the p shell, including those between different spins.

The bound is linear in \(\varepsilon\), but the true decrease is faster. For \(r\) well above \(\varepsilon\) the integrand is about \(2\varepsilon^2\chi^2/r\), which integrates to \(\varepsilon^2\) times a logarithm of \(1/\varepsilon\). For hydrogen 2p the contact factor divided by \(\langle r^{-3}\rangle\) is \(6.83\times10^{-4}\) at \(\varepsilon=10^{-2}a_0\) and \(1.14\times10^{-5}\) at \(10^{-3}a_0\). This is a fall by a factor of 60. The growing logarithm keeps it below 100.

The other two parts stay finite, because

\[
\langle r^{-3}\rangle=\int_0^\infty R^2r^{-1}dr=\int_0^\infty r\chi^2dr
\]

converges at the origin. The smeared coefficients \(f\) and \(-rf'/3\) never exceed \(1/r^3\), so the limit may be taken under the integral. The vanishing density thus removes the contact term and also makes the dipolar term well defined.

## 6. Angular matrix elements

The dipolar part needs \(\langle X_a|n_in_j|X_b\rangle=(3/4\pi)\int n_an_bn_in_j\,d\Omega\). By rotational symmetry, and because the integrand is symmetric in its four indices,

\[
\int n_an_bn_in_j\,d\Omega=K(\delta_{ab}\delta_{ij}+\delta_{ai}\delta_{bj}+\delta_{aj}\delta_{bi}).
\]

Set \(i=j\) and sum. The left side becomes \(\int n_an_b\,d\Omega=(4\pi/3)\delta_{ab}\), and the right side \(5K\delta_{ab}\). Hence \(K=4\pi/15\), and

\[
\langle X_a|3n_in_j-\delta_{ij}|X_b\rangle=\tfrac35(\delta_{ai}\delta_{bj}+\delta_{aj}\delta_{bi})-\tfrac25\delta_{ab}\delta_{ij}.
\]

Write the orbitals of \(|\pm\rangle\) as \(\sum_ac^\pm_aX_a\), with

\[
\mathbf c^+=-\frac{(1,i,0)}{\sqrt2},\qquad \mathbf c^-=\frac{(1,-i,0)}{\sqrt2}.
\]

Between orbitals \(\alpha\) and \(\beta\) the dipolar tensor is then

\[
T^{\alpha\beta}_{ij}=\tfrac35\left(c^{\alpha*}_ic^\beta_j+c^{\alpha*}_jc^\beta_i\right)-\tfrac25\,\delta_{ij}\,\mathbf c^{\alpha*}\!\cdot\mathbf c^\beta .
\]

**Diagonal elements.** For \(\alpha=\beta=+\), the products \(c_x^*c_x\) and \(c_y^*c_y\) are \(1/2\). The mixed products \(c_x^*c_y=i/2\) and \(c_y^*c_x=-i/2\) cancel in the sum. So \(T^{++}\) is diagonal with entries \((1/5,\,1/5,\,-2/5)\). Spin up has \(\langle\mathbf S\rangle=(0,0,1/2)\), and the dipolar part is \(-1/5\) along \(z\) and zero along \(x\) and \(y\).

For the orbital part, \(L_zX=iY\) and \(L_zY=-iX\) give \(L_z(X+iY)=X+iY\), that is, \(+1\). The operators \(L_x\) and \(L_y\) change the orbital quantum number by one, so they have no diagonal element. The total is \(+4/5\) along \(z\), as in section 1. In \(|-\rangle\) all signs along \(z\) are reversed.

**Off-diagonal elements.** The orbital operator \(\mathbf L\) leaves the spin alone, and the two spins are orthogonal, so \(\langle+|\mathbf L|-\rangle=0\). For the dipolar part define \(\mathbf v=(1,-i,0)\). Then

\[
\mathbf c^{+*}=-\frac{\mathbf v}{\sqrt2},\qquad \mathbf c^-=\frac{\mathbf v}{\sqrt2},\qquad
\langle\uparrow\!|\mathbf S|\!\downarrow\rangle=\frac{\mathbf v}{2},\qquad \mathbf v\cdot\mathbf v=1-1=0 .
\]

The term with \(\delta_{ij}\) drops out because \(\mathbf c^{+*}\cdot\mathbf c^-=-\mathbf v\cdot\mathbf v/2=0\). The rest is \(T^{+-}_{ij}=-\tfrac35v_iv_j\), and

\[
\sum_jT^{+-}_{ij}\,\frac{v_j}{2}=-\frac{3}{10}\,v_i\,(\mathbf v\cdot\mathbf v)=0 .
\]

Every component vanishes. With the Pauli matrix \(\sigma_z=\pm1\) in \(|\pm\rangle\), the coupling is

\[
\boxed{\,h_{\rm HH}=\tfrac45\,C\,\langle r^{-3}\rangle\,\sigma_z I_z\,}
\]

The dipolar interaction can flip a spin and change the orbital at the same time. To go from \(|-\rangle\) to \(|+\rangle\), however, the orbital must gain two units and the spin one. A vector operator such as \(\mathbf N\) can change the total by at most one.

## 7. The rest of the j = 3/2 quartet

The same result follows from the whole quartet \(j=3/2\), which contains the light holes \(m_j=\pm1/2\) as well. Let \(P\) project on the quartet and \(\mathbf J=\mathbf L+\mathbf S\). We show that \(P\mathbf NP=\lambda P\mathbf JP\) with one number \(\lambda\).

Choose \(\lambda\) so that \(\mathbf D=P(\mathbf N-\lambda\mathbf J)P\) has \(\langle\tfrac32|D_z|\tfrac32\rangle=0\). Since \(\mathbf D\) is a vector operator, \(D_+=D_x+iD_y\) raises \(m_j\) by one and commutes with \(J_+\). Write \(D_+|m\rangle=d_m|m+1\rangle\) and \(J_+|m\rangle=j_m|m+1\rangle\). Then \(J_+D_+=D_+J_+\) gives \(j_{m+1}d_m=d_{m+1}j_m\), so \(d_m/j_m\) is one constant \(\kappa\), and \(D_+=\kappa J_+\). The vector relation \([J_-,D_+]=-2D_z\), compared with \([J_-,J_+]=-2J_z\), gives \(D_z=\kappa J_z\). The top element of \(D_z\) is zero by choice, while that of \(J_z\) is \(3/2\). Hence \(\kappa=0\), and \(\mathbf D=0\).

The top state fixes the factor: \(\tfrac45\langle r^{-3}\rangle=\tfrac32\lambda\), so

\[
P\mathbf NP=\tfrac{8}{15}\,\langle r^{-3}\rangle\,P\mathbf JP .
\]

For light holes \(J_+|-\tfrac12\rangle=2|\tfrac12\rangle\), so \(J_x\) has the element 1 and the transverse coupling is \(8/15=0.533\). It is twice the longitudinal factor \(\tfrac{8}{15}\cdot\tfrac12=\tfrac{4}{15}\). The Ising form is thus a property of the heavy-hole pair and not of p orbitals in general.

# Second half: the hole in a dot and the limits of the result

## 8. Symbols and results carried over

The nuclear coupling is \(h=C\,\mathbf I\cdot\mathbf N\), with \(C=(\mu_0/4\pi)2\mu_B\mu_I/I\) for a nucleus of spin \(I\) and moment \(\mu_I\). The operator \(\mathbf N\) contains the orbital, dipolar and contact parts, and \(\mathbf n\) is the unit vector from the nucleus. For p functions the contact part vanishes. In the pair \(|\pm\rangle=\mp(X\pm iY)/\sqrt2\), with spin up for \(|+\rangle\) and down for \(|-\rangle\),

\[
\mathbf N\to\tfrac45\langle r^{-3}\rangle\,(0,0,\sigma_z),
\]

and in the whole \(j=3/2\) quartet \(\mathbf N\to\frac{8}{15}\langle r^{-3}\rangle\mathbf J\).

## 9. From electron to hole

So far \(|\pm\rangle\) held an electron. A hole is a filled shell with one electron missing, and its sign must be traced. Treat a component of \(\mathbf N\) as an electronic operator \(N\), with second-quantized form \(\hat N=\sum_{ij}N_{ij}c_i^\dagger c_j\). Let \(c_\varphi\) remove an electron from state \(\varphi\). Reordering gives

\[
\hat N={\rm Tr}\,N-\sum_{ij}N_{ij}\,c_jc_i^\dagger .
\]

In the filled shell \(|{\rm full}\rangle\) no electron can be added, so \(c_i^\dagger c_\chi|{\rm full}\rangle=\langle\chi|i\rangle|{\rm full}\rangle\). Therefore

\[
\langle{\rm full}|c_\varphi^\dagger\hat N c_\chi|{\rm full}\rangle={\rm Tr}\,N\,\langle\chi|\varphi\rangle-\langle\chi|N|\varphi\rangle .
\]

Now label a hole by \(a\) when the missing electron is in the time-reversed state \(\Theta a\). This is natural, because removing an electron with \(m_j=-3/2\) leaves the shell with \(+3/2\). Both \(\mathbf L\) and \(\mathbf S\) are odd under time reversal, so \(N\Theta=-\Theta N\). For the antiunitary \(\Theta\), \(\langle\Theta b|\Theta g\rangle=\langle g|b\rangle\). Hence

\[
-\langle\Theta b|N|\Theta a\rangle=+\langle\Theta b|\Theta(Na)\rangle=\langle Na|b\rangle=\langle a|N|b\rangle .
\]

The trace vanishes by the same oddness. Two sign changes cancel, and the hole has the same coupling as the electron, with \(\sigma_z=+1\) now meaning a hole of angular momentum \(+3/2\).

## 10. Many nuclei in a quantum dot

In a dot the hole wave function is a slowly varying envelope \(F(\mathbf r)\) times the Bloch function, with \(\int|F|^2d^3r=1\). A primitive cell of volume \(v_0\) at \(\mathbf R_n\) holds the probability \(v_0|F(\mathbf R_n)|^2\), and a share \(w\) of it belongs to a given atom. Multiplying the single-nucleus result by both factors gives

\[
H=\sum_nA_n\,\frac{\sigma_z}{2}\,I_{z,n},\qquad A_n=A_hv_0|F(\mathbf R_n)|^2,\qquad A_h=\tfrac85\,w\,C\langle r^{-3}\rangle .
\]

The factor \(8/5\) is twice \(4/5\), because \(\sigma_z\) has been written as \(2(\sigma_z/2)\).

This \(H\) commutes with \(\sigma_z\) and with each \(I_{z,n}\). Within the model the nuclei cannot relax the hole spin along \(z\), and the hole cannot polarize the nuclei by flip-flops. They shift the splitting of the hole by

\[
\Delta=\sum_nA_nm_n,\qquad m_n=-I,\dots,I .
\]

A superposition of \(|+\rangle\) and \(|-\rangle\) therefore acquires a phase \(\Delta t/\hbar\) that depends on the nuclear configuration.

For a pure p-type heavy hole, the contact term vanishes and the coupling to the nuclei has the Ising form, so within the model the nuclei shift the hole's splitting but cannot flip its spin. It remains to find how fast random nuclei dephase the hole, to work through an example, and to see how admixtures, confinement and neighbouring atoms limit the result.

Numerical values quoted here were computed with a short program.
